Vector-model g factors: limits and scaling

1. The projection theorem

Angular momenta are in units of ħ, the field B lies along z, and g_e = 2.00232 is taken positive. The electron spin S couples to a second angular momentum A to give J = A + S, with projection M. For an atom in LS coupling, A is the orbital momentum L and g_A = 1. For a Σ molecule in Hund's case (b), A is the rotational momentum N and g_A = 0. Nuclear spins, rotational magnetic moments and diamagnetism are omitted. The Zeeman Hamiltonian is

H_Z = μ_B B (g_A A_z + g_e S_z) = μ_B B [g_A J_z + (g_e − g_A) S_z].   (1)

Within a level of definite A, S and J > 0, the projection theorem replaces S_z by σ_J J_z, where σ_J = ⟨S·J⟩/[J(J+1)]. Squaring A = J − S gives

σ_J = [J(J+1) + S(S+1) − A(A+1)]/[2J(J+1)].   (2)

The first-order shift is g_J μ_B B M, with

g_J = 1 + (g_e − 1)σ_J for the atom,   g_J = g_e σ_J for the molecule.   (3)

The 2J lines M → M+1 coincide at this order.

For A = 0, σ_J = 1 and g_J = g_e. For large A at fixed S and k = J − A,

σ_J = k/J + [S(S+1) − k(k+1)]/(2J²) + O(J⁻³),

so g_J tends to g_A. Between these limits, A = S gives σ_J = 1/2. Both J = 1 and J = 2 therefore have g_J = 1.5012 in a ³P atom, and g_J = 1.0012 in a ³Σ molecule with N = 1.

The operator S_z also connects neighbouring J at the same A and M. The Wigner–Eckart theorem gives

|⟨J−1, M|S_z|J, M⟩|² = (J² − M²)[J² − (A−S)²][(A+S+1)² − J²]/[4J²(4J² − 1)].   (4)

Each second-order shift is thus linear in M², and of order [(g_e − g_A)μ_B B]² divided by a fine-structure interval. The M² term spreads the 2J lines into an evenly spaced pattern.

2. Dimensional analysis of a ³Σ rotor

We model the N = 1 levels of O₂ by a rigid rotor with S = 1 and

H = B_r N² + 2λ(S_ζ² − 1) + Z S_z,   Z = g_e μ_B B.   (5)

The rotational constant B_r and the spin–spin constant λ are positive energies, and S_ζ is the spin component along the molecular axis. The spin–spin term differs from (2λ/3)(3S_ζ² − S²) by a constant. Spin–rotation coupling is omitted.

Three energies form two independent ratios,

x = Z/λ,   η = λ/B_r.

Every eigenvalue is λ times a function of x and η. Multiplying B_r, λ and B by a common factor multiplies every frequency by that factor, and a weak-field g factor depends on η alone.

Let Z be small compared with the intervals to the levels that S_z mixes in, and write the M² part of the second-order shift as κ_J M² Z²/λ. The lines M → M+1 then lie at

hν = g_J μ_B B + (2M+1) κ_J Z²/λ,   M = −J, …, J−1.   (6)

Their mean is g_J μ_B B, and their spacing in energy is 2|κ_J|λx².

The spin–spin term equals −2λ times the projector on S_ζ = 0. At given J and M there is one state with S_ζ = 0. Its weight in |N, J⟩ is the squared Clebsch–Gordan coefficient ⟨J 0, 1 0|N 0⟩², which is J/(2J+1), 0 and (J+1)/(2J+1) for N = J−1, J and J+1. For odd N the zero-field levels with J = 0, 1 and 3 are therefore

E₀ = 2B_r − 2λ,   E₁ = 2B_r,   E₃ = 12B_r.

The J = 2 states with N = 1 and N = 3, phased to have positive S_ζ = 0 amplitudes, form a block with

H₁₁ = 2B_r − 4λ/5,   H₃₃ = 12B_r − 6λ/5,   H₁₃ = −(2√6/5)λ.   (7)

3. Small and large x in pure case (b)

Pure case (b) is the limit η → 0 at fixed x, in which N = 3 decouples. The level J = 1 then lies Δ₀ = 4λ/5 above J = 2 and 2λ above J = 0. Equation (4) gives the squared elements (4 − M²)/12 between J = 2 and 1, and 2(1 − M²)/3 between J = 1 and 0. For x ≪ 1 the second-order shifts are

J = 2:   −Z²(4 − M²)/(12Δ₀),
J = 1:   Z²(4 − M²)/(12Δ₀) + Z²(1 − M²)/(3λ).

Hence κ₂ = 5/48 and κ₁ = −7/16. The line frequencies rise with M for J = 2 and fall with M for J = 1.

The outer lines of J = 2 can be followed to any x. Measured from the zero-field J = 2 level, the unmixed states M = ±2 have energies ±Z. Each block with M = ±1 has diagonal elements MZ/2 and Δ₀ + MZ/2 and off-diagonal element Z/2, so its lower eigenvalue is [Δ₀ + MZ − √(Δ₀² + Z²)]/2. The lines 1 → 2 (upper sign) and −2 → −1 (lower sign) lie at

hν± = {Z ± [√(Δ₀² + Z²) − Δ₀]}/2.   (8)

For Z ≪ Δ₀,

hν± = Z/2 ± [Z²/(4Δ₀) − Z⁴/(16Δ₀³) + …],

whose first two terms reproduce (6). For Z ≫ Δ₀,

hν₊ = Z − Δ₀/2 + Δ₀²/(4Z) + …,   hν₋ = Δ₀/2 − Δ₀²/(4Z) + ….

This is the Paschen–Back regime. The first line becomes a spin flip with the slope of a free electron. The second becomes a reorientation of N at fixed spin projection, and its frequency saturates. The branch points of (8) at Z = ±iΔ₀ bound the convergence of both series and place the crossover at

x_c = 4/5,   B_c = 4λ/(5g_e μ_B).   (9)

4. Small and large η at weak field

The block (7) has eigenvalues 7B_r − λ ± B_r ρ, with ρ = √(25 − 2η + η²). Its lower state is cos θ |N=1⟩ + sin θ |N=3⟩, where

cos 2θ = (25 − η)/(5ρ).

This state lies Δ = B_r(η − 5 + ρ) below J = 1. Since S_z conserves N, and (2) gives σ₂ = −1/3 for N = 3,

g₂ = g_e[(cos²θ)/2 − (sin²θ)/3] = (g_e/12)[1 + (25 − η)/ρ].   (10)

The two limits are

g₂/g_e = 1/2 − η²/125 + …   (η ≪ 1),
g₂/g_e = 2/η + 3/η² + …   (η → ∞).

At large η, sin²θ tends to 3/5 and the state becomes the S_ζ = 0 state of Hund's case (a), which has no first-order moment. We define the crossover by g₂ = g_e/4, half the vector-model value. Then 25 − η = 2ρ, so η_c = 4√14 − 7 = 7.97. The J = 1 level has no partner to mix with and keeps g₁ = g_e/2 at every η.

The field couples the lower J = 2 state to three levels. The level J = 1 has squared element (4 − M²)(cos²θ)/12 and lies Δ higher. The level J = 3 has, by (4), squared element 4(9 − M²)(sin²θ)/63 and lies Δ + 10B_r higher. The upper J = 2 state has squared element (25/144)M² sin²2θ and lies 2B_r ρ higher. Collecting the M² terms gives

κ₂ = λ{cos²θ/(12Δ) + 4 sin²θ/[63(Δ + 10B_r)] − 25 sin²2θ/(288B_r ρ)}.   (11)

For small η, Δ = λ(4/5 + 12η/125 + …) and κ₂ = 5/48 − η/80 + …. For large η, κ₂ tends to −1/21, so the order of the lines reverses.

For J = 1, the sum over both J = 2 states is the N = 1 diagonal element of the inverse of E₁ minus the block (7). This element is (5/4 − 3η/20)/λ. Adding the J = 0 contribution gives

κ₁ = −(5/4 − 3η/20)/12 − 1/3 = −7/16 + η/80.   (12)

The vector-model g₂ thus acquires its first correction at order η², whereas both splittings change at order η.

5. Numbers for N = 1

Assume λ/h = 60 GHz, B_r/h = 40 GHz and a linewidth Γ = 1 MHz. The results below belong to this model. At B = 50 mT, Z/h = 1401 MHz, x = 0.0234 and η = 1.5. Both ratios lie below their crossovers, and (9) gives B_c = 1.71 T.

For J = 2, (10) and (11) give g₂ = 0.9631 and κ₂ = 0.0836. The four lines of (6), in order of increasing M, lie at 665.8, 671.3, 676.8 and 682.2 MHz, with spacing 5.47 MHz. Mixing with N = 3 lowers g₂ by 3.8 percent and κ₂ by 20 percent from their pure case (b) values.

For J = 1, g₁ = 1.0012 and κ₁ = −0.419. The two lines lie at 714.3 and 686.9 MHz, with spacing 27.4 MHz. When (5) is instead diagonalised among the odd-N states with J ≤ 3, the largest change in these six frequencies is 10 kHz.

The linewidth introduces a further crossover. The spacing equals Γ at

B_res = √[λhΓ/(2|κ_J|)]/(g_e μ_B),   (13)

which is 21.4 mT for J = 2 and 9.55 mT for J = 1. At fixed η this field scales as the geometric mean of the fine-structure energy and the linewidth, while B_c scales as λ. In pure case (b), where (6) holds for B ≪ B_c, the condition hΓ ≪ |κ_J|λ leaves a range B_res < B ≪ B_c in which the 2J lines are separated by more than their width and their mean frequency still gives g_J.